# The α(Zα)⁵ self-energy coefficient A50 from forward two-Coulomb-photon scattering: verification in Python

```python
# Result under test: one-loop self-energy of nS states, point nucleus, hbar=c=m=1:
#   dE = (alpha/pi)(Z alpha)^5/n^3 * A50,  A50 = pi(139/32 - 2 ln 2)
#      = (8/pi) int_0^inf dk [t(k) + (4/3) ln k^2 - 10/9]/k^2,
# (alpha/pi) t(k) = one-loop forward amplitude <gamma0 ... gamma0> of an electron at rest,
# p=(1,0), kicked by a Coulomb photon q=(0,k) and back; s=k^2. Parts (Feynman gauge, with
# 1/eps and ln(photon mass) removed since they cancel): self-energy, vertices, spanning
# photon, wave-function factor.  P(w) = <1S| p (H-E+w)^-1 p |1S> in hartree units.
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.constants import alpha, m_e, m_p, physical_constants as pc
pi = np.pi

def panels(edges, n):
    x, w = np.polynomial.legendre.leggauss(n)
    e = np.asarray(edges, float)
    a, b = e[:-1, None], e[1:, None]
    return (0.5*(a+b)+0.5*(b-a)*x).ravel(), (0.5*(b-a)*w).ravel()

# ---------- Feynman-parameter form: x done analytically, u numerically ----------
v, wv = panels(np.r_[0, np.geomspace(1e-7, np.sqrt(0.5), 24)], 12)
r, wr = panels(np.r_[0, np.geomspace(1e-10, 0.5, 33)], 12)
u = np.r_[v*v, 1-r]; w = np.r_[1-v*v, r]; W = np.r_[2*v*wv, wr]
h = u*w

def t_parts(k):
    s = k*k; sg = s*h; a = np.sqrt(sg)
    lg = np.log1p(s*w/u)
    A = -0.5*np.sum(W*(1+u)*lg); b = 0.25*(-2+2*np.sum(W*w*lg))
    t_self = A*(4-s)/s**2 - 2*b/s
    E01 = np.arctan(a*w/(sg+u))/a          # Enm = int_u^1 x^n/(x^2+sg)^m dx
    E11 = 0.5*np.log((1+sg)/(u*u+sg)); E21 = w - sg*E01
    rho = sg/u**2; rc = np.minimum(rho, 0.25); sc = np.minimum(sg, 0.25)
    ser = sum((-1)**n*(n+1)/(2*n+3)*(rc**n/u**3 - sc**n) for n in range(32))
    E02 = np.where(rho < 0.25, ser, (1/(1+sg) - u/(u*u+sg) + E01)/(2*sg))
    E12 = 0.5*(1/(u*u+sg) - 1/(1+sg))
    E22 = E01-sg*E02; E32 = E11-sg*E12; E42 = E21-sg*E22
    Elog = np.log1p(sg) - u*np.log(u*u+sg) - 2*E21
    nV = (8+s*(4*h+2*(1-2*u)))*E01 - (8+2*s*(1-2*u))*E11 - 4*E21
    t_vert = (2 + np.sum(W*(2*Elog+0.5*nV)))/s
    G = 0.25*((8-s*(4*h+6*u*u))*(E12-u*E02) + (-12+s*(2*u*u-4*h))*(E22-u*E12)
              + 6*(E32-u*E22) + 2*(E42-u*E32) - 6*(-u*E01+(1+u)*E11-E21))
    t_span = np.sum(W*(G-1/(s*u))) + np.log(s)/s
    return np.array([t_self, t_vert, t_span, 2/s])

# ---------- direct Euclidean loop integration with explicit Dirac matrices ----------
I2 = np.eye(2); O2 = np.zeros((2, 2)); I4 = np.eye(4, dtype=complex)
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
g = [np.block([[I2, O2], [O2, -I2]]).astype(complex)]
g += [np.block([[O2, x], [-x, O2]]).astype(complex) for x in sig]
Pp = 0.5*(I4+g[0])
contract = lambda X: g[0]@X@g[0] - sum(g[i]@X@g[i] for i in (1, 2, 3))
tr = lambda Y, X: 0.5*np.einsum('ij,nji->n', Y, X)
numer = lambda a0, ax, az: (a0[:, None, None]*g[0] - ax[:, None, None]*g[1]
                            - az[:, None, None]*g[3] + I4)

def t_direct(k):
    s = k*k
    L1, wL = panels(np.r_[0, k*np.geomspace(1e-5, .5, 12), k*(1-np.geomspace(.5, 1e-4, 9)[1:]),
                          k, k*(1+np.geomspace(1e-4, 1, 10)), np.geomspace(2*k, 1e5, 14)[1:]], 8)
    f1, wf = panels(np.r_[0, np.geomspace(1e-9, pi/2, 20)], 8)
    L = np.repeat(L1, f1.size); f = np.tile(f1, L1.size); wt = np.outer(wL, wf).ravel()
    l0 = 1j*L*np.sin(f); ls = L*np.cos(f)
    D = -L*L - 2*l0; A = L*L + s + 2*l0; B = 2*k*ls   # intermediate denominator -(A-B z)
    Np = g[0] - k*g[3] + I4
    Ys, Y1 = contract(Np@g[0]@Pp@g[0]@Np), contract(Pp@g[0]@Np)
    Y2, Y0 = contract(Np@g[0]@Pp), contract(Pp)
    zn = np.array([-0.9, -0.3, 0.3, 0.9]); vals = []
    for z in zn:
        lx = ls*np.sqrt(1-z*z); lz = ls*z
        Nl = numer(1-l0, -lx, -lz); Nq = numer(1-l0, -lx, k-lz)
        Nlg = Nl@g[0]; X1 = (Nq@g[0])@Nl
        vals.append(tr(Ys, Nq)/s**2 - (tr(Y1, X1)+tr(Y2, Nlg@Nq))/(s*D) + tr(Y0, Nlg@X1)/D**2)
    coef = np.linalg.inv(np.vander(zn, 4, increasing=True))@np.array(vals)
    tree2 = 0.5*np.trace(Pp@g[0]@Np@Np@g[0])/s**2
    tree1 = -0.5*np.trace(Pp@g[0]@Np@g[0])/s
    free = -tr(Y0, Nl)/D*tree2 - tr(Y0, Nlg@Nl)/D**2*tree1   # mass and Z2 terms
    zg, wg = np.polynomial.legendre.leggauss(24)
    inv = 1/(A[:, None]-B[:, None]*zg); z0 = A/B
    M = (np.log(A+B)-np.log(A-B))/B; F = 2*free
    for n in range(4):
        if n > 0:
            M = z0*M - (2.0/n if n % 2 else 0.0)/B
        F = F - coef[n]*np.where(np.abs(z0) > 1.5, inv@(wg*zg**n), M)
    return -np.sum(wt*L*np.cos(f)**2*F.real)/pi

print("Loop quantities dimensionless (hbar=c=m=1)")
for k in (0.5, 1.0, 3.0):
    tp = t_parts(k); td = t_direct(k)
    assert abs(tp.sum()-td) < 1e-5
    print(f"k={k}: self {tp[0]:.5f} vertex {tp[1]:.5f} span {tp[2]:.5f} Z2 {tp[3]:.5f}")
    print(f"   t parametric {tp.sum():.6f}, t direct loop {td:.6f}")

# ---------- small-k limit from form factors plus nonrelativistic dipole photon ----------
lam, cut = 1e-6, 1e4
def slope(y):
    X = np.exp(y); d = X*X+(1-X)*lam**2
    return 0.5*X*X*((X*X/3+1-X)/d + (X*X+2*X-2)*X*X/(6*d*d))
F1p = quad(slope, -40, 0, limit=400)[0]
F2 = quad(lambda y: np.exp(3*y)*(1-np.exp(y))/(np.exp(2*y)+(1-np.exp(y))*lam**2), -40, 0, limit=400)[0]
massive = quad(lambda y: np.exp(3*y)/(np.exp(2*y)+1)**1.5*(1+0.5/(np.exp(2*y)+1)),
               -20, np.log(cut/lam), limit=400)[0]
assert abs(F1p+np.log(lam)/3+1/8) < 1e-4 and abs(F2-0.5) < 1e-4
print(f"F1'(0)+ln(lambda)/3 = {F1p+np.log(lam)/3:.5f}, F2(0) = {F2:.5f} (units alpha/pi)")
print(f"cutoff conversion constant = {np.log(2*cut/lam)-massive:.6f}")
for k in (0.003, 0.01):
    s = k*k
    massless = quad(lambda y: np.exp(y)/(np.exp(y)+s/2), -45, np.log(cut), limit=400)[0]
    t_low = 4*(F1p+F2/4) + 4/3*(massless-massive); t_full = t_parts(k).sum()
    assert abs(t_full-t_low) < 5*s*abs(np.log(s))
    print(f"k={k}: t {t_full:.5f}, low-energy {t_low:.5f}, t+(4/3)ln s {t_full+4/3*np.log(s):.5f}")

# ---------- subtracted k quadrature against Beta-function values ----------
def subtracted_integral(fun, c):   # small-k form c0*l/s + c1/s + c2*l + c3, l = ln s
    rest = lambda k: (fun(k) - (c[0]*np.log(k*k)+c[1])/k**2 - c[2]*np.log(k*k) - c[3])/k**2
    k0, K = 0.015, 3e3
    kk, wk = panels(np.geomspace(k0, K, 19), 10)
    mid = sum(b*rest(a) for a, b in zip(kk, wk))
    kf = np.geomspace(k0, 3*k0, 10); lf = np.log(kf**2); sf = (kf/k0)**2
    fit = np.linalg.lstsq(np.c_[np.ones(10), lf, sf, sf*lf],
                          np.array([rest(a) for a in kf]), rcond=None)[0]
    l = np.log(k0)
    low = k0*(fit[0] + fit[1]*2*(l-1) + fit[2]/3 + fit[3]*2*(l/3-1/9))
    l = np.log(K)
    tail = -(c[0]*2*(l/3+1/9)+c[1]/3)/K**3 - (c[2]*2*(l+1)+c[3])/K
    return low+mid+tail
Bt = lambda a, b: float(mp.gamma(a)*mp.gamma(b)*mp.rgamma(a+b))
Bl = lambda a, b: Bt(a, b)*float(mp.digamma(a)-mp.digamma(a+b))
beta_val = [-0.4*pi*(Bt(-1.5, 3.5)+Bt(-.5, 3.5)) - pi/6*(3*Bt(.5, 2.5)-Bt(-.5, 2.5)),
            pi*(Bt(-1.5, 2.5)/2 - 2*Bt(-.5, 2.5)/3 - 4*Bt(.5, 2.5)/3 + 1.5*Bt(2.5, 2.5)
                - 0.5*(Bt(-.5, 1.5)/2 - 2*Bt(.5, 1.5) + 2.5*Bt(1.5, 1.5) - Bt(2.5, 1.5))),
            pi/4*(-Bt(-1.5, 1.5)/2 + 1.5*Bt(-.5, 1.5) - 1.25*Bt(.5, 1.5) + 5.5*Bt(1.5, 1.5)
                  - 5.25*Bt(2.5, 1.5) + 5.5*Bl(1.5, 1.5) - .75*Bt(1.5, .5) + Bt(2.5, .5)
                  - .25*Bt(3.5, .5) - .5*Bl(2.5, .5))]
closed = [-11/16, 425/256, -110/256-np.log(2)/4]
asym = [(2, 0, 1.5, -0.25), (-4, 0, -13/3, 41/18), (2, -2, 1.5, -11/12)]
for i, name in enumerate(("self-energy", "vertices", "spanning")):
    num = subtracted_integral(lambda k: t_parts(k)[i], asym[i])
    assert abs(num-beta_val[i]) < 3e-5 and abs(num-pi**2*closed[i]) < 3e-5
    print(f"{name}: I/pi^2 quad {num/pi**2:.6f}, Beta {beta_val[i]/pi**2:.6f}, A50 part {8/pi*beta_val[i]:.5f}")
I_tot = subtracted_integral(lambda k: t_parts(k).sum(), (0, 0, -4/3, 10/9))
A50 = pi*(139/32-2*np.log(2))
assert abs(8/pi*I_tot-A50) < 5e-5
print(f"total integral {I_tot:.5f}; A50 quadrature {8/pi*I_tot:.5f}, closed form {A50:.5f}")
vp = 8/pi*subtracted_integral(lambda k: -8/k**2*np.sum(W*h*np.log1p(k*k*h)), (0, 0, 0, -4/15))
A50vp = 5*pi/48
assert abs(vp-A50vp) < 1e-5
print(f"vacuum polarization A50: quadrature {vp:.6f}, closed form {A50vp:.6f}")

# ---------- low-energy region: half-integer term of P(w) for hydrogen 1S ----------
mp.mp.dps = 35
def P_sturm(om):
    kap = mp.sqrt(1+2*mp.mpf(om)); de = 4*kap/(kap+1)**2; sg = (kap+1)/(2*kap)
    pts = [mp.mpf(0)] + [de*10**j for j in range(12) if de*10**j < 0.9] + [mp.mpf(1)]
    J = mp.quad(lambda d: (1-d)**(1-1/kap)/(de+(1-de)*d)**4, pts)
    return 4/(2*kap)**4/sg**8*6/kap*J
dr = 0.002; rr = dr*np.arange(1, 20000); src = 2*rr*np.exp(-rr)
band = np.zeros((3, rr.size)); band[0] = band[2] = -0.5/dr**2
band[1] = 1/dr**2 + 1/rr**2 - 1/rr + 0.5 + 1.0
P_fd = dr*src@solve_banded((1, 1), band, src); P1 = float(P_sturm(1)); P0 = float(P_sturm(0))
assert abs(P_fd-P1) < 1e-4 and abs(P0-1.5) < 1e-12
print(f"P(0) = {P0:.6f}; P(1 hartree): Sturmian {P1:.6f}, finite difference {P_fd:.6f} (a.u.)")
c_forward = 8/pi*quad(lambda k: 1/(1+k*k/2), 0, np.inf)[0]
for om in (mp.mpf(10)**6, mp.mpf(10)**10):
    c_bound = float(om**2.5*(P_sturm(om)-1/om+2/om**2))
    print(f"w={float(om):.0e} hartree: w^2.5 (P-1/w+2/w^2) = {c_bound:.5f}")
assert abs(c_bound/c_forward-1) < 1e-3
print(f"forward two-Coulomb coefficient = {c_forward:.5f}")

# ---------- worked example ----------
MHz = pc['hartree-hertz relationship'][0]/1e6
print(f"1/alpha = {1/alpha:.6f}; 1 hartree = {MHz:.6e} MHz; m c^2 = {1/alpha**2:.3f} hartree")
for name, Z, n, Mn in (("H 1S", 1, 1, m_p), ("H 2S", 1, 2, m_p),
                       ("He+ 2S", 2, 2, pc['alpha particle mass'][0])):
    red = (Mn/(Mn+m_e))**3
    unit = alpha/pi*(Z*alpha)**5/alpha**2/n**3*red
    print(f"{name}: (m_r/m)^3 {red:.6f}, prefactor {unit:.5e} hartree")
    print(f"   self-energy {unit*A50:.5e} hartree = {unit*A50*MHz:.4f} MHz")
    print(f"   vac. pol. {unit*A50vp:.5e} hartree = {unit*A50vp*MHz:.4f} MHz")
    print(f"   Z alpha A50 {Z*alpha*A50:.5f}, (4/3)ln(Z alpha)^-2 {-8/3*np.log(Z*alpha):.4f}")
print("no test failed")
```

Printed output:

```
Loop quantities dimensionless (hbar=c=m=1)
k=0.5: self -14.04224 vertex 31.89265 span -22.63228 Z2 8.00000
   t parametric 3.218123, t direct loop 3.218123
k=1.0: self -1.62500 vertex 5.53172 span -4.14943 Z2 2.00000
   t parametric 1.757287, t direct loop 1.757287
k=3.0: self 0.03030 vertex 0.61985 span -0.47801 Z2 0.22222
   t parametric 0.394359, t direct loop 0.394359
F1'(0)+ln(lambda)/3 = -0.12500, F2(0) = 0.50000 (units alpha/pi)
cutoff conversion constant = 0.833333
k=0.003: t 16.60221, low-energy 16.60216, t+(4/3)ln s 1.11116
k=0.01: t 13.39201, low-energy 13.39157, t+(4/3)ln s 1.11156
self-energy: I/pi^2 quad -0.687500, Beta -0.687500, A50 part -17.27876
vertices: I/pi^2 quad 1.660156, Beta 1.660156, A50 part 41.72428
spanning: I/pi^2 quad -0.602974, Beta -0.602974, A50 part -15.15440
total integral 3.64861; A50 quadrature 9.29112, closed form 9.29112
vacuum polarization A50: quadrature 0.327249, closed form 0.327249
P(0) = 1.500000; P(1 hartree): Sturmian 0.538945, finite difference 0.538945 (a.u.)
w=1e+06 hartree: w^2.5 (P-1/w+2/w^2) = 5.60589
w=1e+10 hartree: w^2.5 (P-1/w+2/w^2) = 5.65598
forward two-Coulomb coefficient = 5.65685
1/alpha = 137.035999; 1 hartree = 6.579684e+09 MHz; m c^2 = 18778.865 hartree
H 1S: (m_r/m)^3 0.998368, prefactor 9.01160e-10 hartree
   self-energy 8.37279e-09 hartree = 55.0903 MHz
   vac. pol. 2.94904e-10 hartree = 1.9404 MHz
   Z alpha A50 0.06780, (4/3)ln(Z alpha)^-2 13.1206
H 2S: (m_r/m)^3 0.998368, prefactor 1.12645e-10 hartree
   self-energy 1.04660e-09 hartree = 6.8863 MHz
   vac. pol. 3.68630e-11 hartree = 0.2425 MHz
   Z alpha A50 0.06780, (4/3)ln(Z alpha)^-2 13.1206
He+ 2S: (m_r/m)^3 0.999589, prefactor 3.60905e-09 hartree
   self-energy 3.35321e-08 hartree = 220.6307 MHz
   vac. pol. 1.18106e-09 hartree = 7.7710 MHz
   Z alpha A50 0.13560, (4/3)ln(Z alpha)^-2 11.2723
no test failed
```
